# Internal Oxidation with Outward Solute Diffusion: The Penetration Coefficient: a numerical check

```python
"""
Internal oxidation with outward solute diffusion.
Result under test: the oxide front lies at xi = 2*gamma*sqrt(D_O*t), with
    Ns/(nu*N0) = exp(gamma^2) erf(gamma) / (sqrt(phi) exp(u^2) erfc(u)),
    u = gamma*sqrt(phi),  phi = D_O/D_B.
Ns: surface mole fraction of dissolved oxygen; N0: initial solute fraction;
nu: oxygen atoms per solute atom in the oxide; D_O, D_B: diffusivities.
The oxide holds f = alpha*N0 solute atoms per original alloy atom, with
    alpha = 1/(sqrt(pi) u exp(u^2) erfc(u)).
Example inputs are rough values in the regime of dilute Ni-Al near 1270 K.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcx


def supply_ratio(gamma, phi):
    """Value of Ns/(nu*N0) that belongs to a given gamma."""
    root_phi = np.sqrt(phi)
    return np.exp(gamma**2) * erf(gamma) / (root_phi * erfcx(gamma * root_phi))


def solve_gamma(Ns, N0, nu, phi):
    target = np.log(Ns / (nu * N0))
    log_gamma = brentq(
        lambda s: np.log(supply_ratio(np.exp(s), phi)) - target,
        np.log(1e-12), np.log(5.0), xtol=1e-13)
    return np.exp(log_gamma)


def solve_gamma_immobile(Ns, N0, nu):
    return brentq(lambda g: np.sqrt(np.pi) * g * np.exp(g**2) * erf(g)
                  - Ns / (nu * N0), 1e-12, 5.0, xtol=1e-15)


def enrichment(u):
    return 1.0 / (np.sqrt(np.pi) * u * erfcx(u))


def oxygen_profile(x, t, Ns, gamma, D_O):
    return Ns * (1 - erf(x / (2 * np.sqrt(D_O * t))) / erf(gamma))


def solute_profile(x, t, N0, u, D_B):
    return N0 * (1 - erfc(x / (2 * np.sqrt(D_B * t))) / erfc(u))


# Symbolic check that both profile shapes obey the diffusion equation
xs, ts, Ds, As = sp.symbols("x t D A", positive=True)
for shape in (sp.erf, sp.erfc):
    trial = 1 - As * shape(xs / (2 * sp.sqrt(Ds * ts)))
    assert sp.simplify(sp.diff(trial, ts) - Ds * sp.diff(trial, xs, 2)) == 0


# Direct simulation: diffuse both species, then precipitate what can react.
# Lengths are in cells and D_O = 1; no front law is supplied.
def simulate(Ns, N0, nu, phi, cells=600, steps=100000):
    oxygen = np.zeros(cells)
    solute = np.full(cells, float(N0))
    oxide = np.zeros(cells)
    oxygen[0], solute[0] = Ns, 0.0
    dt = 0.4
    times, fronts, totals = [], [], []
    for step in range(1, steps + 1):
        oxygen[1:-1] += dt * (oxygen[2:] - 2 * oxygen[1:-1] + oxygen[:-2])
        solute[1:-1] += dt / phi * (solute[2:] - 2 * solute[1:-1]
                                    + solute[:-2])
        reacted = np.minimum(oxygen, nu * solute)
        oxygen -= reacted
        reacted /= nu
        solute -= reacted
        oxide += reacted
        if step > steps // 4 and step % 200 == 0:
            potential = oxygen - nu * solute / phi
            i = int(np.argmax(potential < 0))
            before, after = potential[i - 1], potential[i]
            times.append(step * dt)
            fronts.append(i - 1 + before / (before - after))
            totals.append(oxide.sum())
    return (np.array(times), np.array(fronts), np.array(totals),
            oxygen, solute)


sim_Ns, sim_N0, sim_nu, sim_phi = 0.4, 1.0, 1.5, 9.0
times, fronts, totals, sim_O, sim_B = simulate(sim_Ns, sim_N0, sim_nu, sim_phi)
front_fit = np.polyfit(np.sqrt(times), fronts, 1)
oxide_fit = np.polyfit(np.sqrt(times), totals, 1)
sim_gamma = front_fit[0] / 2
sim_alpha = oxide_fit[0] / front_fit[0] / sim_N0
sim_root = solve_gamma(sim_Ns, sim_N0, sim_nu, sim_phi)
sim_u = sim_root * np.sqrt(sim_phi)
assert np.max(np.abs(np.polyval(front_fit, np.sqrt(times)) - fronts)) < 1.0
# One-cell front resolution on about 120 cells sets these tolerances
assert abs(sim_gamma / sim_root - 1) < 0.02
assert abs(sim_alpha / enrichment(sim_u) - 1) < 0.02
grid = np.arange(len(sim_O))
exact_O = np.maximum(oxygen_profile(grid, times[-1], sim_Ns, sim_root, 1.0), 0)
exact_B = np.maximum(
    solute_profile(grid, times[-1], sim_N0, sim_u, 1 / sim_phi), 0)
profile_error = max(np.max(np.abs(sim_O - exact_O)) / sim_Ns,
                    np.max(np.abs(sim_B - exact_B)) / sim_N0)
assert profile_error < 0.03

# Worked example: lengths in cm and times in s inside the program
T = 1270.0
D_O, D_B = 1.0e-8, 2.5e-11
Ns, N0, nu = 5.0e-4, 0.04, 1.5
hours = 10.0
t = hours * 3600
um = 1e4
phi = D_O / D_B
gamma = solve_gamma(Ns, N0, nu, phi)
u = gamma * np.sqrt(phi)
alpha = enrichment(u)
f = alpha * N0
xi = 2 * gamma * np.sqrt(D_O * t)
k_p = 2 * gamma**2 * D_O
gamma_fixed = solve_gamma_immobile(Ns, N0, nu)
xi_fixed = 2 * gamma_fixed * np.sqrt(D_O * t)

# Flux balance at the front from finite differences of the profiles
h = 1e-4 * xi
flux_O = -D_O * (oxygen_profile(xi + h, t, Ns, gamma, D_O)
                 - oxygen_profile(xi - h, t, Ns, gamma, D_O)) / (2 * h)
flux_B = D_B * (solute_profile(xi + h, t, N0, u, D_B)
                - solute_profile(xi - h, t, N0, u, D_B)) / (2 * h)
assert abs(flux_O / (nu * flux_B) - 1) < 1e-6

# Solute inventory: oxide content equals all solute lost from solution
length_B = 2 * np.sqrt(D_B * t)
lost_ahead = length_B * quad(
    lambda z: N0 - solute_profile(xi + z * length_B, t, N0, u, D_B),
    0, 10, epsabs=1e-13)[0]
assert abs((N0 * xi + lost_ahead) / (f * xi) - 1) < 1e-6

# Oxygen inventory: time-integrated surface flux equals oxide plus solution


def surface_flux(time):
    step = 1e-4 * np.sqrt(D_O * time)
    return -D_O * (oxygen_profile(step, time, Ns, gamma, D_O)
                   - oxygen_profile(-step, time, Ns, gamma, D_O)) / (2 * step)


# The substitution time = s^2 removes the integrable singularity at time zero
uptake = quad(lambda s: 2 * s * surface_flux(s * s), 0, np.sqrt(t))[0]
dissolved = xi * quad(
    lambda z: oxygen_profile(z * xi, t, Ns, gamma, D_O), 0, 1)[0]
assert abs(uptake / (nu * f * xi + dissolved) - 1) < 1e-5

# Uniqueness, slowing and limiting forms
for trial_phi in (0.1, 1.0, 30.0, 1e4):
    values = supply_ratio(np.geomspace(1e-6, 3, 500), trial_phi)
    assert np.all(np.diff(values) > 0)
    for trial_Ns in (1e-4, 1e-2, 0.5):
        assert (solve_gamma(trial_Ns, 0.04, 1.5, trial_phi)
                < solve_gamma_immobile(trial_Ns, 0.04, 1.5))
assert np.all(enrichment(np.geomspace(1e-4, 50, 300)) > 1)
gamma_short = np.sqrt(Ns / (2 * nu * N0 * alpha))
assert abs(gamma_short / gamma - 1) < gamma**2
assert abs(enrichment(10.0) - (1 + 1 / 200)) < 1e-4
assert abs(solve_gamma(Ns, N0, nu, 1e9) / gamma_fixed - 1) < 1e-5
tiny_Ns = 1e-7
gamma_tiny = np.sqrt(np.pi * phi) * tiny_Ns / (2 * nu * N0)
assert abs(gamma_tiny / solve_gamma(tiny_Ns, N0, nu, phi) - 1) < 2e-3

# Transition estimate; R is oxide volume per solute atom / alloy atom volume
R, critical_fraction = 1.9, 0.3


def oxide_fraction(N, Ns_value, phi_value):
    g = solve_gamma(Ns_value, N, nu, phi_value)
    return R * N * enrichment(g * np.sqrt(phi_value))


def critical_solute(Ns_value, phi_value):
    return brentq(lambda N: oxide_fraction(N, Ns_value, phi_value)
                  - critical_fraction, 1e-5, 0.9, xtol=1e-12)


def critical_solute_small_u(Ns_value, phi_value):
    return np.sqrt(np.pi * critical_fraction * phi_value * Ns_value
                   / (2 * nu * R))


assert abs(critical_solute_small_u(1e-8, 100.0)
           / critical_solute(1e-8, 100.0) - 1) < 0.01
N_crit = critical_solute(Ns, phi)
N_crit_small = critical_solute_small_u(Ns, phi)
u_crit = solve_gamma(Ns, N_crit, nu, phi) * np.sqrt(phi)

# Sizes of neglected effects, as changes of depth at the same time
# Dissolved oxygen is a tiny store, so a changed permeability acts through Ns
delta_nm, rod_radius_nm, interface_ratio = 1.0, 100.0, 100.0


def depth_change_with_rods(ratio):
    g = gamma
    for _ in range(100):
        fraction = R * N0 * enrichment(g * np.sqrt(phi))
        permeability = (1 - fraction
                        + 2 * fraction * delta_nm / rod_radius_nm * ratio)
        g = solve_gamma(permeability * Ns, N0, nu, phi)
    return 100 * (g / gamma - 1)


blocking = depth_change_with_rods(0.0)
with_interfaces = depth_change_with_rods(interface_ratio)
spinel = 100 * (solve_gamma(Ns, N0, 2.0, phi) / gamma - 1)
double_DB = 100 * (solve_gamma(Ns, N0, nu, phi / 2) / gamma - 1)
k_eV = constants.k / constants.e
E_O, E_B, E_s = 1.7, 2.7, 0.6
warm = (1 / T - 1 / (T + 10)) / k_eV
gamma_warm = solve_gamma(Ns * np.exp(E_s * warm), N0, nu,
                         phi * np.exp((E_O - E_B) * warm))
warmer = 100 * (gamma_warm / gamma * np.exp(E_O * warm / 2) - 1)
expansion = 100 * (R * f - N0)
# Exchange of oxygen from solvent oxide to solute oxide, per B2O3 formed
exchange_eV, activity_coefficient = -9.0, 1e-4
solubility = np.exp(exchange_eV / (k_eV * T)) / activity_coefficient**2
residual_surface = np.sqrt(solubility)
oxygen_needed = (solubility / (0.01 * N0)**2)**(1 / 3)
half_thickness = 0.05
center_loss = erfc(half_thickness / length_B) / erfc(u)

print(f"Simulation inputs: Ns={sim_Ns}, N0={sim_N0}, nu={sim_nu}, phi={sim_phi}")
print(f"Simulation gamma, fitted: {sim_gamma:.4f}; root: {sim_root:.4f}")
print(f"Simulation alpha: {sim_alpha:.3f}; formula: {enrichment(sim_u):.3f}")
print(f"Largest relative profile difference: {profile_error:.4f}")
print(f"Temperature: {T:.0f} K")
print(f"D_O: {D_O:.1e} cm2/s; D_B: {D_B:.1e} cm2/s; phi: {phi:.0f}")
print(f"Ns: {Ns:.1e}; N0: {N0:.2f}; nu: {nu:.1f}; time: {hours:.0f} h")
print(f"Supply ratio Ns/(nu N0): {Ns / (nu * N0):.6f}")
print(f"gamma: {gamma:.5f}; u: {u:.4f}")
print(f"exp(gamma^2): {np.exp(gamma**2):.5f}; erf(gamma): {erf(gamma):.5f}")
print(f"exp(u^2) erfc(u): {erfcx(u):.5f}")
print(f"k_p: {k_p:.3e} cm2/s = {k_p * um**2 * 3600:.2f} um2/h")
print(f"Depth: {xi * um:.2f} um; immobile solute: {xi_fixed * um:.2f} um")
print(f"gamma for immobile solute: {gamma_fixed:.5f}")
print(f"Depth change by solute diffusion: {100 * (xi / xi_fixed - 1):.1f} %")
print(f"alpha: {alpha:.4f}; oxide solute content f: {f:.4f}")
print(f"Small-gamma estimate of gamma: {gamma_short:.5f}")
print(f"Oxygen fraction at half depth: "
      f"{oxygen_profile(xi / 2, t, Ns, gamma, D_O):.3e}")
for distance in (10, 30):
    value = solute_profile(xi + distance / um, t, N0, u, D_B)
    print(f"Solute fraction {distance} um ahead of front: {value:.4f}")
for N in (0.01, 0.02, 0.04, 0.08):
    g = solve_gamma(Ns, N, nu, phi)
    g_fixed = solve_gamma_immobile(Ns, N, nu)
    print(f"N0={N:.2f}: gamma={g:.5f}, u={g * np.sqrt(phi):.3f}, "
          f"alpha={enrichment(g * np.sqrt(phi)):.3f}, "
          f"depth={2 * g * np.sqrt(D_O * t) * um:.2f} um, "
          f"vs immobile {100 * (g / g_fixed - 1):.1f} %")
print(f"Volume ratio R: {R}; oxide volume per original alloy volume R f: {R * f:.3f}")
print(f"Assumed critical value of R f: {critical_fraction}")
print(f"Transition N0, full: {N_crit:.3f}; small-u: {N_crit_small:.3f}")
print(f"u at transition: {u_crit:.3f}")
print(f"Rod blocking, depth change: {blocking:.1f} %")
print(f"Interface width: {delta_nm} nm; rod radius: {rod_radius_nm} nm")
print(f"Interface/matrix diffusivity ratio: {interface_ratio:.0f}")
print(f"Blocking plus interfaces, depth change: {with_interfaces:.1f} %")
print(f"All spinel (nu=2), depth change: {spinel:.1f} %")
print(f"D_B doubled, depth change: {double_DB:.1f} %")
print(f"Activation energies D_O, D_B, Ns: {E_O}, {E_B}, {E_s} eV")
print(f"10 K hotter, oxygen pressure following Ni/NiO equilibrium, depth change: {warmer:.1f} %")
print(f"Volume expansion of oxidized zone if no solvent moves in or out: {expansion:.1f} %")
print(f"Exchange free energy: {exchange_eV} eV per B2O3")
print(f"Solute activity coefficient: {activity_coefficient:.0e}")
print(f"Residual solute fraction at surface: {residual_surface:.1e}")
print(f"N_O/Ns leaving 1 % of N0 dissolved: {oxygen_needed:.1e}")
print(f"Dissolved share of oxygen uptake: {100 * dissolved / uptake:.2f} %")
print(f"Half thickness: {half_thickness * um:.0f} um; "
      f"relative solute loss there: {center_loss:.1e}")
print("success")
```

Running it gives:

```
Simulation inputs: Ns=0.4, N0=1.0, nu=1.5, phi=9.0
Simulation gamma, fitted: 0.3027; root: 0.3027
Simulation alpha: 1.368; formula: 1.368
Largest relative profile difference: 0.0001
Temperature: 1270 K
D_O: 1.0e-08 cm2/s; D_B: 2.5e-11 cm2/s; phi: 400
Ns: 5.0e-04; N0: 0.04; nu: 1.5; time: 10 h
Supply ratio Ns/(nu N0): 0.008333
gamma: 0.05747; u: 1.1494
exp(gamma^2): 1.00331; erf(gamma): 0.06478
exp(u^2) erfc(u): 0.38996
k_p: 6.606e-11 cm2/s = 23.78 um2/h
Depth: 21.81 um; immobile solute: 24.46 um
gamma for immobile solute: 0.06446
Depth change by solute diffusion: -10.8 %
alpha: 1.2587; oxide solute content f: 0.0503
Small-gamma estimate of gamma: 0.05753
Oxygen fraction at half depth: 2.498e-04
Solute fraction 10 um ahead of front: 0.0332
Solute fraction 30 um ahead of front: 0.0400
N0=0.01: gamma=0.12408, u=2.482, alpha=1.071, depth=47.09 um, vs immobile -3.4 %
N0=0.02: gamma=0.08541, u=1.708, alpha=1.137, depth=32.41 um, vs immobile -6.2 %
N0=0.04: gamma=0.05747, u=1.149, alpha=1.259, depth=21.81 um, vs immobile -10.8 %
N0=0.08: gamma=0.03744, u=0.749, alpha=1.485, depth=14.21 um, vs immobile -17.9 %
Volume ratio R: 1.9; oxide volume per original alloy volume R f: 0.096
Assumed critical value of R f: 0.3
Transition N0, full: 0.099; small-u: 0.182
u at transition: 0.650
Rod blocking, depth change: -5.9 %
Interface width: 1.0 nm; rod radius: 100.0 nm
Interface/matrix diffusivity ratio: 100
Blocking plus interfaces, depth change: 5.4 %
All spinel (nu=2), depth change: -15.9 %
D_B doubled, depth change: -7.9 %
Activation energies D_O, D_B, Ns: 1.7, 2.7, 0.6 eV
10 K hotter, oxygen pressure following Ni/NiO equilibrium, depth change: 8.3 %
Volume expansion of oxidized zone if no solvent moves in or out: 5.6 %
Exchange free energy: -9.0 eV per B2O3
Solute activity coefficient: 1e-04
Residual solute fraction at surface: 1.4e-14
N_O/Ns leaving 1 % of N0 dissolved: 1.1e-07
Dissolved share of oxygen uptake: 0.33 %
Half thickness: 500 um; relative solute loss there: 5.2e-303
success
```
